# Oxide Budget of a Buffered HF Bath Before Ammonium Hexafluorosilicate Precipitates

## Problem

A buffered HF bath dissolves silicon dioxide and accumulates hexafluorosilicate, SiF₆²⁻. The bath also contains much ammonium, so the salt (NH₄)₂SiF₆ eventually becomes insoluble. Its conditional solubility product is

\[
K' = N^2 c_{\rm sat},
\]

where \(N\) is the total ammonium concentration and \(c_{\rm sat}\) the total dissolved silicon concentration at saturation. "Conditional" means that \(K'\) applies to this medium and temperature: activity coefficients and side reactions are already contained in it.

A fresh, well-mixed bath of volume \(V=20\) L contains 10 mol/L NH₄F, 3.5 mol/L HF and no silicon. Take \(K'=4\) (mol/L)³. Each batch holds 50 wafers of 200 mm diameter with thermal oxide on both faces. The oxide has density \(\rho=2.20\) g/cm³ and molar mass \(M=60.084\) g/mol.

(a) Find the cumulative oxide thickness \(H\) that can be dissolved before the salt can precipitate, and the thickness \(h\) allowed per batch if the bath must serve \(n\) equal batches.

(b) Evaluate \(H\), and \(h\) for \(n=10\). How many batches are allowed if each loses 1000 nm?

(c) Show that HF does not run out first, and that using a constant \(K'\) with total concentrations is reasonable.

(d) What happens to silicon dissolved beyond the threshold?

(e) Estimate the effects of water loss, cooling and the silicon gradient at the wafer, then of smaller corrections.

## Solution

### (a) The threshold and the thickness

In acidic fluoride solution the net reaction is

\[
{\rm SiO_2+4HF+2F^-\longrightarrow SiF_6^{2-}+2H_2O}.
\]

Each side has one Si, two O, four H, six F and charge \(-2\). Ammonium does not take part, so \(N\) stays at its initial value until solid forms.

Let \(c\) be the total silicon per litre of bath and \(s\) the amount of solid salt per litre. Each formula unit of solid removes two ammonium ions and one hexafluorosilicate ion. With fixed activity coefficients, the free energy per litre changes with \(s\) as

\[
\frac{dG}{ds}=\mu_{\rm solid}-2\mu_{\rm NH_4^+}-\mu_{\rm SiF_6^{2-}}
=RT\ln\frac{K'}{(N-2s)^2(c-s)} .
\]

The constant inside the logarithm is \(K'\) because the derivative must vanish at saturation. The second derivative,

\[
\frac{d^2G}{ds^2}=RT\left(\frac{4}{N-2s}+\frac{1}{c-s}\right),
\]

is positive. If \(dG/ds\) is positive at \(s=0\), it therefore stays positive and no solid is stable. Solid lowers the free energy once \(N^2c>K'\), so the threshold is

\[
c^*=\frac{K'}{N^2}.
\]

This is a thermodynamic onset. A supersaturated bath may stay clear for a while, but that delay is not a guaranteed margin.

Let \(A\) be the oxide area of one batch and \(c_0\) the initial silicon concentration. Removing a cumulative thickness \(H\) dissolves \(\rho AH/M\) moles of SiO₂. At constant volume, with no silicon removed from the bath,

\[
\frac{\rho A H}{M}=V(c^*-c_0),
\]

and hence

\[
\boxed{H=\frac{M}{\rho}\frac{V}{A}\left(\frac{K'}{N^2}-c_0\right),\qquad h=\frac{H}{n}.}
\]

The number of batches matters: a single batch may use all of \(H\), whereas \(n\) batches share it. If \(c_0\ge c^*\), no budget remains.

### (b) Numbers

The threshold concentration is

\[
c^*=\frac{4}{10^2}=0.0400\ {\rm mol/L}.
\]

The bath can hold \(20\times0.0400=0.800\) mol of silicon. This corresponds to 48.07 g of oxide, or \(48.07/2.20=21.85\) cm³.

Both faces of 50 wafers give

\[
A=50\times2\times\pi(10\ {\rm cm})^2=31416\ {\rm cm^2}.
\]

Therefore

\[
H=\frac{21.85\ {\rm cm^3}}{31416\ {\rm cm^2}}
=6.955\times10^{-4}\ {\rm cm}=6.95\ \mu{\rm m},
\]

and for ten batches \(h=695\) nm.

At 1000 nm per batch, the formula allows six complete batches. The seventh would need 7000 nm, against a budget of 6955 nm. This gap is smaller than several of the effects in part (e), so the count is a nominal result for the stated inputs.

The common ion is decisive. For the pure salt dissolving in water, \(N=2c\), and \(K'=4c^3\) would give \(c=1.00\) mol/L. Applied to this bath with the same \(K'\), that relation would overestimate the silicon capacity 25-fold, because here all the ammonium comes from NH₄F, whatever the amount of dissolved silicon.

### (c) Acid supply and the conditional constant

Each dissolved silicon consumes four HF equivalents, whether the acid is present as HF or as HF₂⁻. The consumption at the threshold is

\[
4c^*=4\times0.0400=0.160\ {\rm mol/L},
\]

or 4.6 % of the initial 3.5 mol/L. Let \(C_{\rm HF}\) be the initial HF concentration. For a fresh bath with \(C_{\rm HF}<2N\), NH₄F supplies enough fluoride for the net reaction to use all the HF, and the salt limit comes before acid exhaustion if \(K'/N^2<C_{\rm HF}/4\).

Side reactions can be sized with rough dilute-solution constants: \(6.8\times10^{-4}\) mol/L for HF dissociation, 4 L/mol for HF₂⁻ formation from HF and F⁻, and \(5.6\times10^{-10}\) mol/L for NH₄⁺ dissociation. For hydrolysis of SiF₆²⁻ to Si(OH)₄, 4H⁺ and 6F⁻, a constant of \(10^{-30}\) in mol/L units is used. Solving these equilibria with the fluorine and charge balances gives a model pH of 4.91 at the threshold. Only 0.0046 % of the ammonium is then NH₃, and the ratio of Si(OH)₄, the only hydrolysed species included, to SiF₆²⁻ is about \(5\times10^{-16}\). If 4 (mol/L)³ is instead assigned to the free-ion product, the threshold becomes 0.040004 mol/L. In this model, the total concentrations of ammonium and silicon are therefore practically equal to those of free NH₄⁺ and SiF₆²⁻.

The ionic strength also changes little. Neglecting hydroxide, charge balance reads

\[
[{\rm NH_4^+}]+[{\rm H^+}]
=[{\rm F^-}]+[{\rm HF_2^-}]+2[{\rm SiF_6^{2-}}].
\]

The definition of ionic strength gives

\[
I=\tfrac12\left([{\rm NH_4^+}]+[{\rm H^+}]+[{\rm F^-}]+[{\rm HF_2^-}]+4[{\rm SiF_6^{2-}}]\right).
\]

Substituting for \([{\rm F^-}]+[{\rm HF_2^-}]\) yields

\[
I=[{\rm NH_4^+}]+[{\rm H^+}]+[{\rm SiF_6^{2-}}].
\]

Thus \(I\) rises by about 0.040 mol/L from an initial value near 10 mol/L. This small change supports using one \(K'\) throughout the run. It does not support carrying that \(K'\) over to a bath of very different composition.

### (d) Beyond the threshold

When solid and solution are in equilibrium,

\[
(N-2s)^2(c-s)=K'.
\]

Differentiate with respect to \(c\), writing \(s'=ds/dc\):

\[
-4(N-2s)(c-s)s'+(N-2s)^2(1-s')=0.
\]

At onset, \(s=0\) and \(c=c^*\). Division by \(N\) gives \(N(1-s')=4c^*s'\), so

\[
s'=\frac{1}{1+4c^*/N}=\frac{1}{1.016}=0.984.
\]

At equilibrium, 98.4 % of the silicon added just beyond the threshold ends up in the solid. The remainder stays dissolved because precipitation slightly lowers the ammonium concentration. Further etching therefore produces almost one mole of salt per mole of oxide.

### (e) Effects outside the simple balance

**Water loss.** Let \(n_{\rm N}\) and \(n_{\rm Si}\) be the amounts of ammonium and dissolved silicon in the bath. At the threshold,

\[
\left(\frac{n_{\rm N}}{V}\right)^2\frac{n_{\rm Si}}{V}=K'
\quad\Longrightarrow\quad
n_{\rm Si}=\frac{K'V^3}{n_{\rm N}^2}.
\]

For a bath that starts without silicon, \(H\propto V^3\) at fixed ammonium amount and fixed \(K'\). A 5 % volume loss multiplies the budget by \(0.95^3\), a reduction of 14.3 %. By contrast, a 5 % excess of ammonium at fixed volume multiplies it by \(1.05^{-2}\), a reduction of 9.3 %. Both cases change the ionic strength by about 0.5 mol/L, some 13 times the change in part (c), so a fixed \(K'\) is here an assumption. The concentration scale also matters: for a bath density near 1.11 g/cm³, a 5 % volume loss removes about 7.5 % of the water, and a product held fixed in mol/kg of water would give a reduction of about 21 %.

**Cooling.** For a constant dissolution enthalpy \(\Delta H_{\rm d}\), the van 't Hoff equation gives

\[
\frac{K'(T_2)}{K'(T_1)}
=\exp\left[-\frac{\Delta H_{\rm d}}{R}\left(\frac1{T_2}-\frac1{T_1}\right)\right].
\]

With an assumed 30 kJ/mol, cooling from 298.15 K to 293.15 K lowers \(K'\), and hence \(H\), by 18.7 %. A bath that is clear while etching may thus precipitate when it cools. Only (NH₄)₂SiF₆ is considered here; concentrated buffered etchants can also crystallise NH₄HF₂ on cooling or water loss, whatever their silicon content.

**Silicon at the wafer.** Dissolved silicon must diffuse away from the surface. For an etch rate \(r=100\) nm/min, the flux is

\[
J=\frac{r\rho}{M}=6.10\times10^{-9}\ {\rm mol/(cm^2\,s)}.
\]

Across a layer of thickness \(\delta\) with diffusivity \(D\), steady diffusion requires \(J=D\,\Delta c/\delta\). Rough values \(\delta=100\ \mu\)m and \(D=10^{-5}\) cm²/s give

\[
\Delta c=\frac{J\delta}{D}
=\frac{(6.10\times10^{-9})(10^{-2})}{10^{-5}}\ {\rm mol/cm^3}
=0.0061\ {\rm mol/L}.
\]

A transient diffusion calculation with these inputs reaches 95 % of this excess in about 11 s, much less than the 7.0 min needed to etch 695 nm. For these inputs the steady value is therefore appropriate.

If ammonium is taken as uniform across the layer, the surface reaches saturation when the bulk concentration is \(c^*-\Delta c\). The ten-batch allowance becomes

\[
h_{\rm surface}=695\ {\rm nm}\times
\frac{0.0400-0.0061}{0.0400}=589\ {\rm nm}.
\]

Solid can then form at the wafer while the bulk is still undersaturated. Stronger agitation, which thins the layer, moves the result back towards 695 nm. Weak agitation or a smaller \(D\) in this concentrated solution acts the other way: \(\Delta c\) equals \(c^*\) at \(\delta\approx655\ \mu\)m. With diffusion alone into an unstirred fresh bath, the surface excess \(2J\sqrt{t/(\pi D)}\) reaches \(c^*\) after about 340 s, within one batch.

**A combined case.** Apply the 5 K cooling, the 5 % volume loss and the surface excess together, keeping the etch rate and diffusivity fixed. The allowed silicon amount is

\[
0.800(0.8135)(0.8574)-0.00610(20)(0.95)=0.442\ {\rm mol}.
\]

Compared with 0.800 mol, this reduces the allowance from 695 to 384 nm per batch. It is one scenario, not a lower bound: a smaller \(K'\), an ammonium excess or a thicker diffusion layer would reduce it further; \(\delta=300\ \mu\)m gives 183 nm.

**Smaller corrections.** Suppose each batch carries out a volume \(d\) of solution, which is replaced by fresh solution. If each batch adds \(\Delta\) to the silicon concentration and \(q=1-d/V\), the concentration at the end of batch \(n\) is

\[
c_n=\Delta(1+q+\cdots+q^{n-1})
=\Delta\frac{1-q^n}{1-q}.
\]

Setting \(c_n=c^*\) gives an allowance larger than \(H/n\) by the factor \(n(1-q)/(1-q^n)\). An assumed 20 μm liquid film on both faces carries out 62.8 mL per batch, and the allowance for ten batches rises by 1.4 %. An assumed volume growth of 60 cm³ per mole of dissolved silicon raises it by 0.73 %. For wafers 0.725 mm thick, oxide on the edges would add about 0.7 % to the area and lower the thickness by nearly the same percentage.

**Comparison with practice.** The composition is close to that of a 7:1 buffered oxide etch, and 100 nm/min is a rough rate for thermal oxide in such a bath. The value of \(K'\) used here is a round model value, of the size found for the salt in pure water, and in a 10 mol/L medium it may differ by a large factor; for a real process it should be measured in the actual bath at its lowest temperature of use. For an initially silicon-free bath, \(H\) is proportional to \(K'\), so halving \(K'\) halves the bulk allowance. Real baths also depart from uniform temperature and composition; for the values assumed here, cooling, water loss and the surface gradient together lower the allowance by about 45 %. Patterned wafers, or wafers with oxide on one face, require their actual dissolving area in \(A\).

## Table of computed values

```
Conditional solubility product: 4.00 (mol/L)^3
Ammonium concentration: 10.00 mol/L
HF concentration: 3.50 mol/L
Initial dissolved silicon: 0.00 mol/L
Bath volume: 20.0 L
Wafers per batch: 50
Wafer diameter: 200 mm
Oxide area per batch, both faces: 31416 cm2
SiO2 molar mass: 60.084 g/mol
Oxide density: 2.20 g/cm3
Threshold silicon concentration: 0.0400 mol/L
Threshold from speciation: 0.040004 mol/L
Silicon capacity: 0.8000 mol
Dissolved oxide mass: 48.07 g
Dissolved oxide volume: 21.85 cm3
Cumulative thickness H: 6955 nm
Cumulative thickness H, converted: 6.95 um
Planned batches: 10
Thickness per planned batch h: 695 nm
Prescribed removal per batch: 1000 nm
Safe batches at prescribed removal: 6
Pure-salt rule concentration: 1.00 mol/L
Pure-salt rule overestimate: 25.0 times
HF equivalents consumed: 0.160 mol/L
Share of HF consumed: 4.6 %
HF2- decrease: 4.5 %
Model pH at threshold: 4.91
Ammonium present as NH3: 0.0046 %
Hydrolysed silicon ratio: 5.0e-16
Ionic strength rise: 0.0400 mol/L
Extra silicon precipitating past onset: 98.4 %
Water-loss case, volume lost: 5 %
Thickness change, water loss: -14.3 %
Ammonium excess case: 5 %
Thickness change, ammonium excess: -9.3 %
Assumed dissolution enthalpy: 30 kJ/mol
Cooling case, from: 298.15 K
Cooling case, to: 293.15 K
Thickness change, cooling: -18.7 %
Assumed etch rate: 100 nm/min
Etch time per planned batch: 7.0 min
Assumed diffusivity: 1.0e-05 cm2/s
Assumed diffusion layer: 100 um
Silicon flux from wafer: 6.10e-09 mol/(cm2 s)
Surface silicon excess: 0.0061 mol/L
Time to 95% of surface excess: 11.4 s
Thickness per batch, surface onset: 589 nm
Assumed drag-out film: 20 um
Drag-out per batch: 62.8 mL
Thickness change, drag-out and top-up: 1.4 %
Assumed volume growth: 60 cm3/mol
Thickness change, volume growth: 0.73 %
Wafer edge area over face area: 0.72 %
Cautious thickness per batch: 384 nm
```
